# Two-photon states and the Landau–Yang theorem

## 1. Premises and statement

Angular momenta are in units of $\hbar$. Repeated Cartesian indices are summed. Rotations are active: a rotation $R$ by the angle $\gamma$ about the unit vector $\mathbf u$ is represented by $U(R)=\exp(-i\gamma\,\mathbf u\cdot\mathbf J)$.

The free electromagnetic field in the Coulomb gauge has creation operators $a_i^\dagger(\mathbf k)$. A photon of wave vector $\mathbf k$ and polarisation $\mathbf e$ is created by $a^\dagger(\mathbf k,\mathbf e)=e_i\,a_i^\dagger(\mathbf k)$. Write $\mathbf n=\mathbf k/k$ and $\Pi_{ij}=\delta_{ij}-n_in_j$. Four premises are used.

- **P1, transversality.** $k_i\,a_i^\dagger(\mathbf k)=0$, so each $\mathbf k$ carries two polarisations.
- **P2, Bose statistics.** Creation operators commute with each other, and $[a_i(\mathbf k),a_j^\dagger(\mathbf k')]=\Pi_{ij}\,\delta^3(\mathbf k-\mathbf k')$.
- **P3, rotations.** $U(R)\,a^\dagger(\mathbf k,\mathbf e)\,U(R)^{-1}=a^\dagger(R\mathbf k,R\mathbf e)$.
- **P4, inversion.** The vector potential is a polar vector, so $P\,a^\dagger(\mathbf k,\mathbf e)\,P^{-1}=-a^\dagger(-\mathbf k,\mathbf e)$.

The vacuum $|0\rangle$ is invariant under $U(R)$ and $P$.

Take two photons with wave vectors $k\mathbf n$ and $-k\mathbf n$. The total wave vector $\mathbf K$ is zero and the energy is $2\hbar ck$. Scalar products of such pairs contain the common factor $\delta^3(\mathbf K-\mathbf K')\,\delta(k-k')/k^2$, which is dropped throughout.

Rotations and inversion commute, and they preserve both $\mathbf K=0$ and $k$. The pair states at fixed $k$ therefore split into multiplets of $2J+1$ members with total angular momentum $J$ and parity $P=\pm1$. Each multiplet counts as one state. Let $g_+(J)$ and $g_-(J)$ be the numbers of even and odd states.

**Theorem.**

| $J$ | $g_+$ | $g_-$ |
|---|---|---|
| 0 | 1 | 1 |
| 1 | 0 | 0 |
| 2, 4, 6, … | 2 | 1 |
| 3, 5, 7, … | 1 | 0 |

The row $J=1$ is the Landau–Yang theorem: two photons with zero total momentum have no state with $J=1$.

## 2. Route A: projection of helicity states

### Pairs along the z axis

Define $\mathbf e_\lambda=(\hat{\mathbf x}+i\lambda\hat{\mathbf y})/\sqrt2$ for $\lambda=\pm1$. Let $R_\pi=\mathrm{diag}(-1,1,-1)$ be the half turn about $y$. Then

$$R_z(\gamma)\,\mathbf e_\lambda=e^{-i\lambda\gamma}\,\mathbf e_\lambda,\qquad R_\pi\,\mathbf e_\lambda=-\mathbf e_{-\lambda}.\tag{1}$$

A photon on the $z$ axis with polarisation $\mathbf e_\lambda$ has $J_z=\lambda$. Its helicity is $\lambda$ if it moves along $+z$ and $-\lambda$ if it moves along $-z$. By P1 there are four pairs on this axis, labelled by their helicities:

$$|\lambda_1\lambda_2\rangle=a^\dagger(k\hat{\mathbf z},\mathbf e_{\lambda_1})\,a^\dagger(-k\hat{\mathbf z},\mathbf e_{-\lambda_2})\,|0\rangle .$$

A rotation about the axis gives

$$U(R_z(\gamma))\,|\lambda_1\lambda_2\rangle=e^{-i\Lambda\gamma}\,|\lambda_1\lambda_2\rangle,\qquad \Lambda=\lambda_1-\lambda_2 .\tag{2}$$

Thus $\Lambda=0$ for $++$ and $--$, and $\Lambda=\pm2$ for $+-$ and $-+$.

The half turn reverses both wave vectors. The two minus signs from (1) cancel, and P2 restores the order of the operators:

$$U(R_\pi)\,|\lambda_1\lambda_2\rangle=a^\dagger(-k\hat{\mathbf z},\mathbf e_{-\lambda_1})\,a^\dagger(k\hat{\mathbf z},\mathbf e_{\lambda_2})\,|0\rangle=|\lambda_2\lambda_1\rangle .\tag{3}$$

Inversion reverses the wave vectors and keeps the polarisation vectors. The two minus signs from P4 cancel:

$$P\,|\lambda_1\lambda_2\rangle=a^\dagger(-k\hat{\mathbf z},\mathbf e_{\lambda_1})\,a^\dagger(k\hat{\mathbf z},\mathbf e_{-\lambda_2})\,|0\rangle=|{-\lambda_2},{-\lambda_1}\rangle .\tag{4}$$

### Projection on J

Write $R=R_z(\phi)R_y(\theta)R_z(\psi)$, with the invariant measure $dR=d\Omega\,d\psi/2\pi$ and $d\Omega=\sin\theta\,d\theta\,d\phi$. The Wigner functions are $D^J_{MM'}(R)=\langle JM|U(R)|JM'\rangle$, with Condon–Shortley phases.

Each direction is $\mathbf n=R\hat{\mathbf z}$ for some $R$, and the vectors $R\mathbf e_\pm$ span the plane normal to it. Every pair state is therefore a superposition of the states $U(R)|\lambda_1\lambda_2\rangle$, with weights that are functions of $R$. By the Peter–Weyl theorem these weights can be expanded in the $D^{J*}_{MM'}(R)$ with integer $J$.

In the integral of $D^{J*}_{MM'}(R)\,U(R)|\lambda_1\lambda_2\rangle$ over the group, substitute $R\to RR_z(\gamma)$. By (2) the integral equals itself times $e^{i(M'-\Lambda)\gamma}$ for every $\gamma$. It vanishes unless $M'=\Lambda$. The pair space is thus spanned by

$$|JM;\lambda_1\lambda_2\rangle=\kappa_J\int dR\;D^{J*}_{M\Lambda}(R)\,U(R)\,|\lambda_1\lambda_2\rangle,\qquad J\ge|\Lambda|,\tag{5}$$

where $\kappa_J=\sqrt{(2J+1)/4\pi}$. The bound on $J$ is the range of the second index of $D^J$.

Apply $U(R_0)$ to (5) and substitute $R\to R_0^{-1}R$. The group law and unitarity of $D^J$ give

$$U(R_0)\,|JM;\lambda_1\lambda_2\rangle=\sum_{M'}D^J_{M'M}(R_0)\,|JM';\lambda_1\lambda_2\rangle .$$

So the states (5), where they are nonzero, have angular momentum $J$ and projection $M$.

### Exchange and parity

The half turn has the matrix $D^J_{M'\Lambda}(R_\pi)=(-1)^{J-\Lambda}\,\delta_{M',-\Lambda}$. Since $\Lambda$ is even,

$$D^J_{M\Lambda}(RR_\pi)=(-1)^J\,D^J_{M,-\Lambda}(R).$$

Substitute $R\to RR_\pi$ in (5) and use (3). The pair $\lambda_2\lambda_1$ has the axial projection $-\Lambda$, so the result is again of the form (5):

$$|JM;\lambda_1\lambda_2\rangle=(-1)^J\,|JM;\lambda_2\lambda_1\rangle .\tag{6}$$

Inversion commutes with $U(R)$, and the pair on the right of (4) has the same $\Lambda$ as the pair on the left. Hence

$$P\,|JM;\lambda_1\lambda_2\rangle=|JM;{-\lambda_2},{-\lambda_1}\rangle .\tag{7}$$

### Norms

To count states we need the scalar products of (5). The integrand of (5) does not depend on $\psi$, so the integral runs over $\mathbf n$ alone. By P2 the scalar product of two pairs is the sum of two contractions.

The direct contraction sets $\mathbf n'=\mathbf n$, $\lambda_1'=\lambda_1$ and $\lambda_2'=\lambda_2$. It leaves the orthogonality integral

$$\kappa_J\kappa_{J'}\int d\Omega\;D^{J'}_{M'\Lambda}\,D^{J*}_{M\Lambda}=\delta_{JJ'}\,\delta_{MM'} .$$

The crossed contraction sets $\mathbf n'=-\mathbf n$. Equation (6) rewrites the ket with its two operators in the opposite order, so this term is $(-1)^J$ times the direct contraction with $|JM;\lambda_2\lambda_1\rangle$. Together,

$$\langle J'M';\lambda_1'\lambda_2'|JM;\lambda_1\lambda_2\rangle=\delta_{JJ'}\delta_{MM'}\left[\delta_{\lambda_1'\lambda_1}\delta_{\lambda_2'\lambda_2}+(-1)^J\delta_{\lambda_1'\lambda_2}\delta_{\lambda_2'\lambda_1}\right].\tag{8}$$

### Count

**Equal helicities.** The squared norm is $1+(-1)^J$, so these states vanish for odd $J$. For even $J$ the states $++$ and $--$ are orthogonal, and (7) interchanges them. The normalised parity eigenstates are

$$|JM;\mathrm I\rangle=\tfrac12\big(|JM;++\rangle+|JM;--\rangle\big),\qquad P=+1,$$

$$|JM;\mathrm{II}\rangle=\tfrac12\big(|JM;++\rangle-|JM;--\rangle\big),\qquad P=-1,$$

both for $J=0,2,4,\dots$

**Opposite helicities.** These need $J\ge2$. By (6) the states $+-$ and $-+$ agree up to a sign. By (8) their norm is 1, and by (7) their parity is even:

$$|JM;\mathrm{III}\rangle=|JM;+-\rangle,\qquad P=+1,\qquad J=2,3,4,\dots$$

Collect the three families.

- $J=0$ has I and II: one even state and one odd state.
- $J=1$ has none. Equal helicities are removed by (6), and opposite helicities by $J\ge|\Lambda|$.
- Even $J\ge2$ has I, II and III: two even states and one odd state.
- Odd $J\ge3$ has III: one even state.

This is the theorem.

## 3. Route B: Cartesian tensors and addition of angular momenta

### The wave function

Start again from P1–P4 and write the general pair as

$$|F\rangle=\int d\Omega\;F_{ij}(\mathbf n)\,a_i^\dagger(k\mathbf n)\,a_j^\dagger(-k\mathbf n)\,|0\rangle .$$

Here $F$ is a complex $3\times3$ matrix function on the unit sphere. By P1, its components along $\mathbf n$ drop out of $|F\rangle$. By P2, the substitution $\mathbf n\to-\mathbf n$ with $i\leftrightarrow j$ leaves the operator product unchanged, so the part of $F$ that is odd under it drops out too. We may therefore impose

$$F\mathbf n=0,\qquad F^T\mathbf n=0,\tag{9}$$

$$F(-\mathbf n)=F^T(\mathbf n).\tag{10}$$

With (9) and (10) the two contractions are equal, and

$$\langle F|F\rangle=2\int d\Omega\;F_{ij}^*F_{ij}.$$

This is positive for nonzero $F$. Pair states thus correspond one to one to the solutions of (9) and (10).

By P3 and P4, rotations and inversion act as

$$F(\mathbf n)\to R\,F(R^{-1}\mathbf n)\,R^T,\qquad F(\mathbf n)\to F(-\mathbf n).\tag{11}$$

By (10), inversion is the same as transposition. The problem splits in two:

- Even parity: $F$ is a symmetric matrix and an even function of $\mathbf n$.
- Odd parity: $F$ is an antisymmetric matrix and an odd function of $\mathbf n$.

In either case the two conditions (9) are equivalent, and we keep $F\mathbf n=0$.

### Odd parity

An antisymmetric matrix has the form $F_{ij}=\epsilon_{ijm}b_m$, and here $\mathbf b(\mathbf n)$ is odd in $\mathbf n$. Transversality reads $F\mathbf n=\mathbf n\times\mathbf b=0$. Hence $\mathbf b=f(\mathbf n)\,\mathbf n$ and

$$F_{ij}=f(\mathbf n)\,\epsilon_{ijm}n_m,\qquad f(-\mathbf n)=f(\mathbf n).\tag{12}$$

The factor $\epsilon_{ijm}n_m$ is invariant under the rotations (11), so $f$ transforms as a scalar function. Its multiplets are the spherical harmonics $Y_{JM}$, one for each $J$. Since $Y_{JM}(-\mathbf n)=(-1)^JY_{JM}(\mathbf n)$, an even $f$ contains the even $J$ and no others:

$$g_-(J)=1\ \ (J\text{ even}),\qquad g_-(J)=0\ \ (J\text{ odd}).$$

### Even parity: the constraint as a map

Let $\mathcal T$ be the space of all symmetric tensor fields that are even in $\mathbf n$, transverse or not. Let $\mathcal V$ be the space of all vector fields that are odd in $\mathbf n$. The even-parity states are the kernel of the linear map

$$\mathcal T\to\mathcal V,\qquad F\mapsto\mathbf v=F\mathbf n .$$

The map commutes with rotations, because (11) sends $\mathbf v(\mathbf n)$ to $R\,\mathbf v(R^{-1}\mathbf n)$. It therefore preserves $J$ and $M$.

The map is onto. Given any odd field $\mathbf v$, form

$$F=\mathbf v\,\mathbf n^T+\mathbf n\,\mathbf v^T-(\mathbf n\cdot\mathbf v)\,\mathbf n\,\mathbf n^T .\tag{13}$$

This tensor is symmetric and even, and $F\mathbf n=\mathbf v+(\mathbf n\cdot\mathbf v)\mathbf n-(\mathbf n\cdot\mathbf v)\mathbf n=\mathbf v$. The construction (13) also commutes with rotations, so the map is onto for each $J$ and $M$ separately.

Let $N_{\mathcal T}(J)$ and $N_{\mathcal V}(J)$ be the numbers of multiplets in the two spaces. The rank–nullity theorem at fixed $J$ and $M$ gives

$$g_+(J)=N_{\mathcal T}(J)-N_{\mathcal V}(J).\tag{14}$$

### Even parity: the count

Neither $\mathcal T$ nor $\mathcal V$ has a constraint that ties the indices to $\mathbf n$. Each is a product of an index space of spin $s$ and a space of functions with orbital angular momentum $\ell$. By the Clebsch–Gordan series, a pair $(\ell,s)$ contains $J$ once if

$$|J-s|\le\ell\le J+s,$$

and does not contain it otherwise.

In $\mathcal T$ the trace has $s=0$, the traceless part has $s=2$, and $\ell$ is even. In $\mathcal V$ the spin is $s=1$ and $\ell$ is odd. The table lists the allowed values of $\ell$.

| $J$ | $\mathcal T$, $s=0$ | $\mathcal T$, $s=2$ | $\mathcal V$, $s=1$ | $N_{\mathcal T}$ | $N_{\mathcal V}$ | $g_+$ |
|---|---|---|---|---|---|---|
| 0 | 0 | 2 | 1 | 2 | 1 | 1 |
| 1 | none | 2 | 1 | 1 | 1 | 0 |
| even, $\ge2$ | $J$ | $J-2,\ J,\ J+2$ | $J-1,\ J+1$ | 4 | 2 | 2 |
| odd, $\ge3$ | none | $J-1,\ J+1$ | $J$ | 2 | 1 | 1 |

The row $J=1$ differs from the other odd rows because $\ell=0$ and $s=2$ cannot couple to $J=1$. The last column, together with $g_-$ from (12), is the theorem.

### The missing state written out

For a constant vector $\mathbf w$, consider

$$F^{\mathbf w}=\mathbf n\,(\mathbf w\times\mathbf n)^T+(\mathbf w\times\mathbf n)\,\mathbf n^T .$$

It is symmetric, even and linear in $\mathbf w$, and a rotation turns it into $F^{R\mathbf w}$. It is therefore the single $J=1$ multiplet of $\mathcal T$. Its longitudinal part is

$$F^{\mathbf w}\mathbf n=\mathbf w\times\mathbf n,\qquad\int d\Omega\;|\mathbf w\times\mathbf n|^2=\frac{8\pi}{3}\,|\mathbf w|^2 .$$

Condition (9) then forces $\mathbf w=0$. Each term of $F^{\mathbf w}$ gives one of the two photons a polarisation along $\mathbf n$, which P1 excludes.

## 4. The same states in both languages

Put $\mathbf E_\pm=R\,\mathbf e_\pm$ with $\mathbf n=R\hat{\mathbf z}$. The rotated pair $U(R)|\lambda_1\lambda_2\rangle$ carries the tensor $\mathbf E_{\lambda_1}\mathbf E_{-\lambda_2}^T$. Multiplying out at $\mathbf n=\hat{\mathbf z}$ and rotating gives

$$\big(\mathbf E_\pm\mathbf E_\mp^T\big)_{ij}=\tfrac12\big(\Pi_{ij}\mp i\,\epsilon_{ijm}n_m\big).$$

With $\kappa_JD^{J*}_{M0}=Y_{JM}$, families I and II have the wave functions

$$F^{\mathrm I}_{ij}=\tfrac12\,Y_{JM}\,\Pi_{ij},\qquad F^{\mathrm{II}}_{ij}=-\tfrac i2\,Y_{JM}\,\epsilon_{ijm}n_m .\tag{15}$$

Family II is the solution (12), and family I is the trace part of the symmetric solutions. Family III is built from $\mathbf E_+\mathbf E_+^T$ and $\mathbf E_-\mathbf E_-^T$, which are symmetric, transverse and traceless.

The amplitude for finding linear polarisations $\mathbf e_1$ and $\mathbf e_2$ is proportional to $\mathbf e_1^TF\,\mathbf e_2$. Let $\chi$ be the angle between them. By (15), family I gives $\mathbf e_1\cdot\mathbf e_2$ and a probability proportional to $\cos^2\chi$. Family II gives $\mathbf n\cdot(\mathbf e_1\times\mathbf e_2)$ and a probability proportional to $\sin^2\chi$.

## 5. Positronium $2\,{}^3P_1$

Take an isolated atom at rest, with no external field. The interaction of quantum electrodynamics commutes with rotations, with $P$ and with charge conjugation $C$. Label the levels $\nu\,{}^{2S+1}L_J$, where $\nu$ is the principal quantum number, $L$ the orbital angular momentum and $S$ the total spin.

**Parity.** Electron and positron have opposite intrinsic parities, and the orbital function contributes $(-1)^L$. Hence $P=(-1)^{L+1}$.

**Charge conjugation.** $C$ interchanges the electron and positron operators. Restoring their order gives $-1$, reversing the relative momentum gives $(-1)^L$, and exchanging the spins gives $(-1)^{S+1}$. Hence $C=(-1)^{L+S}$. The vector potential changes sign under $C$, so a state of $N$ photons has $C=(-1)^N$.

**Number of amplitudes.** By the Wigner–Eckart theorem, a rotationally invariant transition operator connects a level to each pair multiplet of the same $J$ through one amplitude, independent of $M$. With $P$ and $C$ conserved, the symmetries allow $g_P(J)$ two-photon amplitudes for $C=+1$ and none for $C=-1$.

| Level | $J^{PC}$ | $C$ allows two photons | Allowed families |
|---|---|---|---|
| $1\,{}^1S_0$ | $0^{-+}$ | yes | II |
| $1\,{}^3S_1$ | $1^{--}$ | no | none |
| $2\,{}^1P_1$ | $1^{+-}$ | no | none |
| $2\,{}^3P_0$ | $0^{++}$ | yes | I |
| $2\,{}^3P_1$ | $1^{++}$ | yes | none |
| $2\,{}^3P_2$ | $2^{++}$ | yes | I, III |
| $4\,{}^3F_3$ | $3^{++}$ | yes | III |

For the energies take the nonrelativistic Coulomb levels with reduced mass $m_e/2$, namely $E_\nu=-\alpha^2m_ec^2/4\nu^2$, where $\alpha$ is the fine-structure constant. The level $2\,{}^3P_1$ is then bound by 1.70 eV. Energy and momentum conservation would allow two photons, each of energy $m_ec^2+E_2/2$, or 510.998 keV. Charge conjugation allows them too. But $g_+(1)=g_-(1)=0$, so there is no final state, and

$$\Gamma(2\,{}^3P_1\to\gamma\gamma)=0 .$$

The rate $\Gamma$ vanishes at each order in $\alpha$, since each order of the transition operator is rotationally invariant.

An odd number of photons has $C=-1$. Direct annihilation of $2\,{}^3P_1$ into photons therefore needs at least four. The transition $2\,{}^3P_1\to1\,{}^3S_1+\gamma$, across a level spacing of 5.10 eV, conserves $C$ and meets the electric-dipole rules on $J$ and $P$.

The same count covers all levels with $C=+1$. Singlets then have even $L=J$ and odd parity, so family II is available. Triplets have odd $L$ and even parity, and $g_+(J)\ge1$ unless $J=1$. A triplet with odd $L$ and $J=1$ has $L=1$. The levels $\nu\,{}^3P_1$ are thus the only ones with $C=+1$ that have no two-photon state of matching $J^P$.

## 6. What each route assumes

**Both routes** assume two free photons, zero total momentum and P1–P4. Neither uses an interaction, a perturbation expansion or charge conjugation.

**Route A** uses P1 as the statement that the helicity is $\pm1$, which restricts $\Lambda$ to $0$ and $\pm2$. It uses P2 to reorder the operators in (3) and (4) and to evaluate (8). Its mathematical inputs are the completeness and orthogonality of the Wigner functions and their value at a half turn. It makes no division of $\mathbf J$ into orbital and spin parts. It yields normalised states.

**Route B** uses P1 as the constraint (9) and P2 as the symmetry (10). Its mathematical inputs are the completeness of the spherical harmonics, the Clebsch–Gordan series and the rank–nullity theorem. The labels $\ell$ and $s$ belong to the auxiliary spaces $\mathcal T$ and $\mathcal V$, and the photon pair need not have definite values of them. The subtraction (14) requires the map to be onto, which (13) proves. The route uses no helicity basis and no phase convention for polarisations.

**The absence of $J=1$ needs both transversality and Bose statistics.** For two distinguishable quanta of helicity $\pm1$, relation (6) and the crossed term of (8) are absent. The pairs $++$ and $--$ then give two multiplets with $J=1$. Without P1, and with $\delta_{ij}$ in place of $\Pi_{ij}$ in P2, condition (9) is absent. Then $F^{\mathbf w}$ gives one even multiplet with $J=1$, and the unconstrained field $\mathbf b$, which lies in $\mathcal V$, gives one odd multiplet.

**The decay rule** adds one premise: the atom and the field together conserve angular momentum. Conservation of $P$ and $C$ is used for the other entries of the positronium table and for the exclusion of three photons. It is not needed to forbid $2\,{}^3P_1\to\gamma\gamma$, because $J=1$ is missing for both parities.